# Image states: round-trip time, cubic lifetimes and quantum-beat periods

## Statement

An electron bound in front of a metal by its own image charge has levels labelled $n=1,2,\dots$ Write $\nu=n+a$ with a constant quantum defect $a$, and let $E_R=\hbar^2/(2ma_0^2)$ be the Rydberg energy, $a_0$ the Bohr radius and $m$ the electron mass. Energies are counted from the vacuum level. Under the premises below:

1. **Levels and round trip.**
$$E_n=-\frac{B}{\nu^2},\quad B=\frac{E_R}{16},\qquad T_n=\frac{h}{dE_n/dn}=T_0\,\nu^3,\quad T_0=\frac{h}{2B}=\frac{8h}{E_R}.$$
The prefactor $T_0$ is 2.43 fs.

2. **Lifetimes.** At large $n$ the weight of the state in the surface region scales as $\nu^{-3}$. A weak loss confined to that region therefore gives $\tau_n\propto\nu^3$.

3. **Resonances.** If the crystal reflects with amplitude modulus $\lvert r_C\rvert<1$, the population lifetime to leading order in $\ln\lvert r_C\rvert/(2\pi\nu)$ is
$$\tau_n=\frac{T_n}{-2\ln\lvert r_C\rvert}.$$

4. **Beats.** Levels $n$ and $n+1$ beat with the period
$$T_b=\frac{h}{E_{n+1}-E_n}=T_0\,\mu^3\left(1-\frac{1}{4\mu^2}\right)^2,\qquad \mu=\nu+\tfrac12 .$$
This period lies between $T_n$ and $T_{n+1}$, and $T_b/T_n\to1$ as $n\to\infty$.

5. **Added dephasing.** A pure dephasing time $T_\varphi$ of the pair leaves $\tau_n$ and $T_b$ unchanged, and the beat amplitude decays with the time $\tau_c$ given by
$$\frac1{\tau_c}=\frac12\left(\frac1{\tau_n}+\frac1{\tau_{n+1}}\right)+\frac1{T_\varphi}.$$

## Premises and conventions

- **Potential.** The metal is a perfect conductor filling $z<0$. The electron moves along the surface normal. Its image lies at distance $2z$, so the attractive force is $e^2/[4\pi\varepsilon_0(2z)^2]$, and integration from infinity gives
$$V(z)=-\frac{e^2}{16\pi\varepsilon_0 z}=-\frac{\hbar^2}{mbz},\qquad b=4a_0 .$$
- **Reflection.** The WKB approximation holds from a fixed plane $z_0>0$ outwards, with the standard phase $-\pi/2$ at the outer turning point. Everything further in is contained in $r_C=\lvert r_C\rvert e^{i\varphi_C}$. This amplitude is referred to $z=0$ by continuing the WKB phase to that plane. It is taken as independent of energy over the levels considered.
- **Loss.** Population is lost in the surface region alone and does not return.
- **Beats.** A short pulse excites two levels coherently at $t=0$, and the probe takes both to the same final state.
- **Time factor.** States evolve as $e^{-iEt/\hbar}$. A complex energy $E=E'-i\Gamma/2$ thus describes a population decaying as $e^{-\Gamma t/\hbar}$, with $\tau=\hbar/\Gamma$.

## Proof

### Levels

For any $E<0$ define $\nu$ by $E=-B/\nu^2$. Since $B=\hbar^2/(2mb^2)$, the local wave number obeys
$$k^2=\frac{2m(E-V)}{\hbar^2}=\frac{2}{bz}-\frac{1}{\nu^2b^2},\qquad k=\frac{1}{\nu b}\sqrt{\frac{z_t}{z}-1},\qquad z_t=2\nu^2b .$$
Here $z_t$ is the outer turning point. With $z=z_t\sin^2\theta$,
$$2\int_0^{z_t}k\,dz=\frac{2z_t}{\nu b}\int_0^{\pi/2}2\cos^2\theta\,d\theta=\frac{\pi z_t}{\nu b}=2\pi\nu .$$

A stationary state requires the wave to reproduce itself after one round trip. For $\lvert r_C\rvert=1$ this means
$$2\pi\nu-\frac{\pi}{2}+\varphi_C=2\pi n ,$$
so that $\nu=n+a$ with $a=\tfrac14-\varphi_C/(2\pi)$. The branch of $\varphi_C$ is chosen so that the lowest level has $n=1$. Constancy of $\varphi_C$ makes $a$ constant.

### Round-trip time

The classical speed is $v=\hbar k/m$, and differentiating $k^2$ gives $\partial k/\partial E=1/(\hbar v)$. Because $k$ vanishes at $z_t$, moving that limit adds no boundary term. Hence
$$T_n=2\int_0^{z_t}\frac{dz}{v}=\hbar\frac{d}{dE}\left(2\int_0^{z_t}k\,dz\right)=h\frac{d\nu}{dE}.$$
From $E=-B/\nu^2$ follows $dE/d\nu=2B/\nu^3$. Since $a$ is constant, $d\nu=dn$, and
$$T_n=\frac{h}{dE_n/dn}=\frac{h\nu^3}{2B}=\frac{8h}{E_R}\nu^3 .$$

### Surface weight and cubic lifetime

In the WKB region the density, averaged over its rapid oscillation, is $C/v(z)$. The outside motion contributes $C\,T_n/2$ to the norm. The surface region adds $C$ times an amount that stays bounded as $\nu\to\infty$, while $T_n$ grows without limit. Normalisation therefore gives $C\to2/T_n$.

At the fixed plane $z_0$ the speed tends to
$$v_0(z_0)=\frac{\hbar}{m}\sqrt{\frac{2}{bz_0}},$$
which does not contain $n$. The form of the wave function further in depends on energy, and all high levels approach $E=0$. With a smooth energy dependence this form becomes common to them. The density throughout the surface region then inherits the factor $1/T_n\propto\nu^{-3}$.

Let $g(z)$ be the local loss rate there. To first order in $g$,
$$\frac1{\tau_n}=\int g(z)\,\lvert\psi_n(z)\rvert^2dz\propto\nu^{-3},$$
which proves $\tau_n\propto\nu^3$.

A hard wall, $\psi(0)=0$, shows the same power without WKB. Its normalised states are
$$\psi_n(z)=\frac{2z}{n\,(nb)^{3/2}}\,e^{-z/(nb)}\,L^{(1)}_{n-1}\!\left(\frac{2z}{nb}\right),$$
with energies $-B/n^2$, hence $a=0$. Since $L^{(1)}_{n-1}(0)=n$, the squared slope at the wall is $\lvert\psi_n'(0)\rvert^2=4/(nb)^3$.

### Resonance with incomplete reflection

For $\lvert r_C\rvert<1$ the round-trip condition becomes
$$2\pi\nu_c-\frac{\pi}{2}+\varphi_C-i\ln\lvert r_C\rvert=2\pi n .$$
Its solution is a complex effective quantum number,
$$\nu_c=\nu-i\eta,\qquad \eta=\frac{-\ln\lvert r_C\rvert}{2\pi}>0 .$$
Inserting it into $E=-B/\nu_c^2$ gives
$$E=-\frac{B(\nu+i\eta)^2}{(\nu^2+\eta^2)^2},\qquad \Gamma_n=-2\,\mathrm{Im}\,E=\frac{4B\nu\eta}{(\nu^2+\eta^2)^2}.$$
With $T_n=h\nu^3/(2B)$ and $4\pi\eta=-2\ln\lvert r_C\rvert$ the lifetime is
$$\tau_n=\frac{\hbar}{\Gamma_n}=\frac{T_n}{-2\ln\lvert r_C\rvert}\left(1+\frac{\eta^2}{\nu^2}\right)^2 .$$
The leading term is the stated result. It is equivalent to $e^{-T_n/\tau_n}=\lvert r_C\rvert^2$: the population is multiplied by the reflection probability once per round trip. The factor 2 comes from squaring the amplitude.

### Beat period

The interference term of the two levels contains the phase $(E_{n+1}-E_n)t/\hbar$, so its period is $h/(E_{n+1}-E_n)$. Using $\nu=\mu-\tfrac12$ and $\nu+1=\mu+\tfrac12$,
$$E_{n+1}-E_n=B\,\frac{(\nu+1)^2-\nu^2}{\nu^2(\nu+1)^2}=\frac{2B\mu}{(\mu^2-\frac14)^2}.$$
Division of $h$ by this difference gives the stated $T_b$. Moreover,
$$\frac{1}{T_b}=\frac1h\int_n^{n+1}\frac{dE}{dn'}\,dn'=\int_n^{n+1}\frac{dn'}{T_{n'}} .$$
Thus $1/T_b$ is the mean of $1/T_{n'}$ over the interval. As $T_{n'}$ increases with $n'$, the beat period lies between $T_n$ and $T_{n+1}$. The ratio of these two tends to 1, so $T_b/T_n\to1$.

### Dephasing

Let $A_n$ and $A_{n+1}$ be the positive initial signal amplitudes. Each amplitude decays at half its population rate. The added dephasing is modelled by a random relative phase $\chi$, Gaussian with zero mean and variance $2t/T_\varphi$. Its average is
$$\langle e^{i\chi}\rangle=e^{-\langle\chi^2\rangle/2}=e^{-t/T_\varphi}.$$
The signal is therefore
$$S(t)=A_n^2e^{-t/\tau_n}+A_{n+1}^2e^{-t/\tau_{n+1}}+2A_nA_{n+1}e^{-t/\tau_c}\cos\!\left(\frac{2\pi t}{T_b}+\delta\right),$$
where $\delta$ is the initial relative phase and $\tau_c$ has the stated value. The random phase has no effect on the first two terms.

Define the contrast $K(t)$ as the amplitude of the oscillating term divided by the sum of the first two. The inequality $x^2+y^2\ge2xy$, applied to that sum, yields
$$K(t)\le e^{-t/T_\varphi}.$$

For resonances governed by $\lvert r_C\rvert$, the exponent accumulated by the beat amplitude in one period tends at large $n$ to
$$\frac{T_b}{\tau_c}\to-2\ln\lvert r_C\rvert+\frac{T_b}{T_\varphi}.$$
Population loss contributes a constant, whereas a fixed $T_\varphi$ contributes a term growing as $\nu^3$. The number of beat periods per coherence time, $\tau_c/T_b$, then falls towards zero with rising $n$. $\blacksquare$

## Numerical illustration: a model of stepped Cu(117)

Let $z$ point along the normal of the averaged (117) plane. The steps enter this model through three assumed parameters: a quantum defect $a=$ 0.2, a reflection modulus $\lvert r_C\rvert=$ 0.9, and a pure dephasing time $T_\varphi=$ 500 fs for the pair $n=4,5$. The results belong to this model. The leading-order formulas give:

| Quantity | $n=4$ | $n=5$ |
|---|---:|---:|
| Binding energy $B/\nu^2$ (meV) | 48.2 | 31.4 |
| Round-trip time $T_n$ (fs) | 180 | 342 |
| Population lifetime $\tau_n$ (fs) | 855 | 1620 |
| Lifetime width $\hbar/\tau_n$ (meV) | 0.770 | 0.406 |

The level spacing is 16.8 meV, and the beat period is $T_b=$ 247 fs, between the two round-trip times.

Without added dephasing the coherence time would be 1120 fs, or 4.54 beat periods. With it, $\tau_c=$ 346 fs, or 1.40 beat periods. For equal initial amplitudes the contrast after one period is 0.609, below the bound $e^{-T_b/T_\varphi}=$ 0.610. The added dephasing thus shortens the visible beating while the population lifetimes in the table stay the same.